# Silicon Chain Hoppings from the Valley Position and Longitudinal Mass

## Problem

The conduction band of silicon has a pair of valleys on the [001] axis, at wave numbers $\pm k_0$ with $0<k_0<2\pi/a$, where $a$ is the cubic lattice constant. For motion along this axis the effective mass at each minimum is the longitudinal mass $m_l$. A simple model of a silicon quantum well grown along [001] assigns one orbital to each atomic layer. The layers are $d=a/4$ apart. Each orbital has on-site energy $\varepsilon$ and is coupled to its first neighbours by $v$ and to its second neighbours by $u$:

$$
H=\sum_n\Big[\varepsilon|n\rangle\langle n|+v\big(|n\rangle\langle n+1|+|n+1\rangle\langle n|\big)+u\big(|n\rangle\langle n+2|+|n+2\rangle\langle n|\big)\Big].
$$

The hoppings are real and enter with a plus sign. The in-plane wave vector is zero, and spin-orbit coupling is left out.

1. Find $v$ and $u$ from $k_0$, $m_l$ and $d$. Show that the answer is unique and that first neighbours alone cannot suffice.
2. Choose $\varepsilon$ so that the minimum lies at zero energy. Decide whether $\pm k_0$ are global minima, and find the band heights at $\Gamma$ ($k=0$) and X ($k=2\pi/a$).
3. What changes if the sign of $v$ is reversed?
4. Evaluate the hoppings for the rough typical values $a=0.5431$ nm, $k_0=0.85\times2\pi/a$ and $m_l=0.916\,m_e$. Recover the inputs from the rounded hoppings.
5. How sensitive are the hoppings to $k_0$ when $a$ and $m_l$ are held fixed?
6. How far from the minimum is the parabolic band usable in a 10 nm well, and what do the valley data leave undetermined?

## Solution

### 1. The inversion

Apply $H$ to the Bloch wave $\sum_n e^{iknd}|n\rangle$. Site $n$ receives $v$ times the amplitudes at $n\pm1$ and $u$ times those at $n\pm2$. Relative to its own amplitude these carry the phases $e^{\pm ikd}$ and $e^{\pm2ikd}$, so

$$
E(k)=\varepsilon+2v\cos\theta+2u\cos2\theta,\qquad \theta=kd .
$$

The zone of the chain extends to $k=\pi/d=4\pi/a$, twice as far as X. The X point therefore sits at $\theta=\pi/2$, in the interior, and the valley at $\theta_0=k_0d$ obeys $0<\theta_0<\pi/2$.

Since $d\theta/dk=d$, and $\sin2\theta=2\sin\theta\cos\theta$,

$$
E'(k)=-2d\,(v\sin\theta+2u\sin2\theta)=-2d\sin\theta\,(v+4u\cos\theta).
$$

At the valley $\sin\theta_0\neq0$, so the bracket must vanish:

$$
v=-4u\cos\theta_0 .
$$

With $u=0$ and $v\ne0$, the derivative vanishes only at $\theta=0$ and $\theta=\pi$. A first-neighbour chain thus cannot hold a valley between $\Gamma$ and X; in this model it is the second-neighbour hopping that puts it there.

The second derivative is

$$
E''(k)=-2d^2\,(v\cos\theta+4u\cos2\theta).
$$

Insert $v=-4u\cos\theta_0$ and $\cos2\theta_0=2\cos^2\theta_0-1$:

$$
\begin{aligned}
E''(k_0)&=-2d^2\left[-4u\cos^2\theta_0+8u\cos^2\theta_0-4u\right]\\
&=8ud^2(1-\cos^2\theta_0)=8ud^2\sin^2\theta_0 .
\end{aligned}
$$

The effective mass is defined by $E''(k_0)=\hbar^2/m_l$. Hence

$$
\boxed{u=\frac{\hbar^2}{8m_ld^2\sin^2\theta_0},\qquad
v=-4u\cos\theta_0=-\frac{\hbar^2\cos\theta_0}{2m_ld^2\sin^2\theta_0}.}
$$

The curvature condition fixes $u$, which is positive, and the slope condition then fixes $v$, which is negative for $\theta_0<\pi/2$. Two conditions have determined two hoppings with no freedom left.

Two limits show what the hoppings do. As $\theta_0\to\pi/2$ the valley approaches X and $v\to0$: the even and odd layers become two separate chains of spacing $2d$. As $\theta_0\to0$ at fixed mass, $\sin^2\theta_0\to0$ and both hoppings diverge. The two valleys are then merging, and ever larger hoppings are needed to keep a finite curvature at each. The formulas fail at $\theta_0=0$ itself, where the slope condition no longer gives a relation between $v$ and $u$.

The inverse relations follow from the same two conditions:

$$
\cos\theta_0=-\frac{v}{4u},\qquad
m_l=\frac{\hbar^2}{8ud^2\left[1-(v/4u)^2\right]},\qquad u>0,\quad |v|<4u .
$$

### 2. The whole band

A positive curvature establishes a local minimum. For the global question, write $c=\cos\theta$ and $c_0=\cos\theta_0$, and use $\cos2\theta=2c^2-1$ and $v=-4uc_0$:

$$
\begin{aligned}
E&=\varepsilon-8uc_0c+4uc^2-2u\\
&=4u(c-c_0)^2+\left[\varepsilon-2u-4uc_0^2\right].
\end{aligned}
$$

The square bracket is the energy at the minimum. It vanishes for

$$
\varepsilon=2u+4uc_0^2=2u+\frac{v^2}{4u},
$$

where the last form uses $v^2=16u^2c_0^2$. With this choice,

$$
E(k)=4u(\cos kd-\cos k_0d)^2 .
$$

Since $u>0$, this is nonnegative and vanishes only when $\cos kd=\cos k_0d$. Within the chain's zone that means $k=\pm k_0$, so the two valleys are the global minima and there are no others. The requested heights are

$$
E(\mathrm X)=4u\cos^2\theta_0,\qquad E(\Gamma)=4u(1-\cos\theta_0)^2 .
$$

They are consequences of the fit at the valley, not additional inputs.

### 3. The sign of $v$

Change the sign of every second orbital, $|n\rangle\to(-1)^n|n\rangle$. First neighbours acquire a relative minus sign and second neighbours do not, so $v\to-v$ while $u$ and $\varepsilon$ stay as they were. This is a change of basis. The energy levels of an open chain are therefore the same for either sign, even with an added potential that is diagonal in the sites.

The wave-number label does change. The alternating factor is $e^{i\pi n}$, which shifts $k$ by $\pi/d=4\pi/a$. The valley at $-k_0$ moves to

$$
\frac{4\pi}{a}-k_0 ,
$$

which lies beyond X. In silicon $4\pi/a$ along [001] is a reciprocal-lattice vector, so this is the old valley at $-k_0$ under another label. The sign of $v$ is thus a convention about labels. The height at $k=0$ follows the label: with $v$ reversed it is $4u(1+\cos\theta_0)^2$ instead of $4u(1-\cos\theta_0)^2$. Requiring $k_0<2\pi/a$ in the chain's own zone selects $v<0$.

### 4. Numbers for silicon

The layer spacing is $d=0.5431/4=0.135775$ nm, and

$$
\theta_0=0.85\times\frac{\pi}{2}=1.33518,\qquad
\cos\theta_0=0.23345,\qquad \sin^2\theta_0=0.94550 .
$$

With $\hbar^2/m_e=0.076200$ eV nm$^2$,

$$
u=\frac{0.076200}{8(0.916)(0.135775)^2(0.94550)}\ \text{eV}=0.5966\ \text{eV},
$$

$$
v=-4(0.5966)(0.23345)\ \text{eV}=-0.5571\ \text{eV}.
$$

The on-site energy is $\varepsilon=1.3232$ eV. The band stands 0.130 eV above the minimum at X and 1.402 eV above it at $\Gamma$. The rough inputs support at most $v\approx-0.56$ eV and $u\approx0.60$ eV, and even the second figure of $v$ is soft: changing $k_0$ by $\pm0.005\times2\pi/a$ moves $v$ by about $0.02$ eV. More figures are kept here so that the arithmetic can be followed.

For the return journey take $v=-0.557$ eV and $u=0.597$ eV. Then $-v/(4u)=0.557/2.388=0.2332$, which gives $k_0=0.8501\times2\pi/a$, and the mass formula gives $0.9153\,m_e$. The small differences from the inputs come from rounding the hoppings.

Three numerical tests approach the result from other directions.

- Solving the slope and curvature conditions with finite-difference derivatives gives the same $v$ and $u$ to the four decimals shown.
- Diagonalizing a closed ring of 400 sites puts the lowest pair of states at $\pm0.8500\times2\pi/a$. The second difference of its Bloch energies gives a mass of $0.9161\,m_e$. Reversing $v$ moves the positive minimum to $1.1500\times2\pi/a$, as part 3 requires.
- An open chain of 601 sites is placed in a harmonic potential $\tfrac12m_l\omega^2z^2$ with $\hbar\omega=4.000$ meV. For a parabolic valley of mass $m_l$ the levels would be $\hbar\omega$ apart, each occurring once per valley. The lowest two pairs are found 3.9979 meV apart, within 0.06% of $\hbar\omega$.

### 5. Sensitivity to the valley position

At fixed $a$ and $m_l$, $u\propto1/\sin^2\theta_0$ and $|v|\propto\cos\theta_0/\sin^2\theta_0$. Take logarithms and differentiate:

$$
\frac{d\ln u}{d\theta_0}=-2\cot\theta_0,\qquad
\frac{d\ln|v|}{d\theta_0}=-\tan\theta_0-2\cot\theta_0 .
$$

Because $\theta_0\propto k_0$, multiplication by $\theta_0$ converts these into relative sensitivities:

$$
\frac{d\ln u}{d\ln k_0}=-2\theta_0\cot\theta_0=-0.641,
$$

$$
\frac{d\ln|v|}{d\ln k_0}=-\theta_0(\tan\theta_0+2\cot\theta_0)=-6.203 .
$$

A 1% increase in $k_0$ lowers $u$ by about 0.6% but $|v|$ by about 6%. The difference is the term $\tan\theta_0$, which is large because the valley is close to X, where $v$ passes through zero.

For a finite change, take $k_0=0.82\times2\pi/a$ with $a$ and $m_l$ unchanged. The hoppings become $v=-0.6826$ eV and $u=0.6117$ eV. Relative to the values in part 4, $|v|$ has grown by 22.5% and $u$ by 2.5%. A quoted $v$ therefore needs its $k_0$ beside it.

### 6. Where the fit holds

**Departure from the parabola.** Let $k=k_0+q$, $p=qd$ and $s_0=\sin\theta_0$. Taylor expansion gives

$$
\cos(\theta_0+p)-c_0=-s_0p-\tfrac12c_0p^2+\tfrac16s_0p^3+\dots
$$

In the square, the $p^3$ term is $2(-s_0)(-c_0/2)=s_0c_0$. The $p^4$ term is $c_0^2/4+2(-s_0)(s_0/6)=c_0^2/4-s_0^2/3$. Multiply by $4u$ and use $4us_0^2d^2=\hbar^2/(2m_l)$:

$$
E=\frac{\hbar^2q^2}{2m_l}\left[1+p\cot\theta_0+p^2\left(\frac{\cot^2\theta_0}{4}-\frac13\right)+\dots\right].
$$

The linear correction makes the chain's valley steeper towards X and softer towards $\Gamma$.

In a 10 nm well with hard walls, the lowest envelope state has $q=\pi/(10\ \text{nm})$ and parabolic energy 4.105 meV. The chain energy differs from the parabola by $+0.97\%$ at $k_0+q$ and by $-1.08\%$ at $k_0-q$. At a longitudinal kinetic energy equal to $k_BT$ at 300 K, 25.85 meV, the departures are $+2.20\%$ and $-2.93\%$. All are relative to the parabolic energy, with the band parameters held fixed. For this chain the parabola is thus good to a few per cent over this range. These are departures of the bulk band, not errors of a well level. In a standing wave the term odd in $q$ largely cancels: for 72 sites between hard walls the mean of the lowest pair is 4.066 meV, against 4.067 meV for a parabola in a width of $74d\approx10.05$ nm. The pair itself is split by 0.22 meV, about 5% of the level energy, and one more layer lowers the mean by nearly 3%; both effects exceed the departure from the parabola. Even at X, where $q=0.15\times2\pi/a=1.735$ nm$^{-1}$, it gives 0.125 eV against the chain's 0.130 eV, a difference of about 4%. It fails in the other direction: at $\Gamma$, where $q=-k_0$, it gives 4.0 eV against the chain's 1.4 eV.

**What the valley data leave open.** Add a third-neighbour hopping $w$, which contributes $2w\cos3\theta$ to the band. Since $\sin3\theta=\sin\theta(4\cos^2\theta-1)$, the slope becomes $E'=-2d\sin\theta\,g(c)$ with

$$
g(c)=v+4uc+3w(4c^2-1).
$$

The slope condition is $g(c_0)=0$. At such a point only the derivative of $g$ contributes to the curvature, and $dc/dk=-d\sin\theta$, so

$$
E''(k_0)=2d^2s_0^2\,g'(c_0)=8d^2s_0^2(u+6wc_0).
$$

Call the hopping of part 1 $u_0$. Keeping the same $k_0$ and $m_l$ then requires

$$
u=u_0-6wc_0,\qquad v=-4uc_0-3w(4c_0^2-1).
$$

Every small $w$ gives another chain with the same valley position and mass. For a trial value $w=0.050$ eV the refitted hoppings are $v=-0.3744$ eV and $u=0.5265$ eV. The height at X moves from 0.130 to 0.125 eV and that at $\Gamma$ from 1.402 to 1.582 eV. The departures from the parabola change as well, so the percentages given above belong to the chain with two hoppings and are not predictions for silicon. The uniqueness found in part 1 belongs to the chain truncated at second neighbours; $v$ and $u$ are fitted parameters, not measured overlaps between silicon orbitals.

**The real well.** The inputs are rough values for bulk silicon. For a Si/SiGe well, several assumptions deserve a size.

- *Strain.* A silicon layer stretched in its plane by a SiGe substrate contracts along the growth axis. For a rough contraction of 0.9%, with $\theta_0$ and $m_l$ held fixed, the factor $1/d^2$ raises both hoppings by 1.82%, to $v=-0.5672$ eV and $u=0.6075$ eV. Any strain-induced change of $\theta_0$ would act on $v$ with the strong sensitivity of part 5.
- *In-plane motion.* A dot with oscillator length $l=15$ nm and rough transverse mass $m_t=0.19\,m_e$ has an in-plane quantum $\hbar^2/(m_tl^2)=1.782$ meV. This is not small beside the vertical ground-state energy of 4.105 meV, though it is well below the 12.3 meV that separates the first two vertical levels of a parabolic band between hard walls. For a parabolic valley and a separable potential it adds to the energy without altering $v$ or $u$.
- *Distant parts of the band.* The lowest conduction state of real silicon at $\Gamma$ lies roughly 2 eV or more above the valley minimum, against 1.4 eV in the chain. The model should not be used for states there.

The inversion also says nothing about the interfaces. The splitting between the two valley states in a well depends on how sharply the confining potential varies on the scale of $1/(2k_0)$, and finite barriers and alloy disorder must be supplied separately. The hoppings provide a bulk valley with the right position and mass on which such a calculation can be built. The splitting it gives can still depend on band features that these two data leave open, such as a third-neighbour hopping. The main values are in the numerical output below.

## Computed values

```
lattice constant a = 0.5431 nm
site spacing d = 0.135775 nm
valley position k0/(2 pi/a) = 0.85 (dimensionless)
valley wave number k0 = 9.8337 nm^-1
longitudinal mass = 0.916 electron masses
hbar^2/m_e = 0.076200 eV nm^2
theta0 = 1.33518 rad
cos(theta0) = 0.23345 (dimensionless)
sin^2(theta0) = 0.94550 (dimensionless)
first-neighbour hopping v = -0.5571 eV
second-neighbour hopping u = 0.5966 eV
on-site energy, minimum at zero = 1.3232 eV
height at X above minimum = 0.1300 eV
height at Gamma above minimum = 1.4022 eV
v from numerical derivatives = -0.5571 eV
u from numerical derivatives = 0.5966 eV
ring size = 400 sites
ring minimum k/(2 pi/a) = 0.8500 (dimensionless)
ring mass = 0.9161 electron masses
minimum with v reversed = 1.1500 x 2 pi/a
trap quantum put in = 4.000 meV
trap length = 601 sites
spacing of lowest trap pairs = 3.9979 meV
rounded hoppings v, u = -0.557, 0.597 eV
k0 recovered from rounded hoppings = 0.8501 x 2 pi/a
mass recovered = 0.9153 electron masses
d ln|v| / d ln k0 = -6.203 (dimensionless)
d ln u / d ln k0 = -0.641 (dimensionless)
alternative k0 = 0.82 x 2 pi/a
v, u at alternative k0 = -0.6826, 0.6117 eV
well width = 10.0 nm
parabolic energy at q = pi/width = 4.105 meV
departure from parabola at k0+q = 0.97 %
departure from parabola at k0-q = -1.08 %
kT at 300 K = 25.85 meV
departure at kT, outer side = 2.20 %
departure at kT, inner side = -2.93 %
assumed spacing contraction = 0.9 %
v, u with contraction = -0.5672, 0.6075 eV
change of u by contraction = 1.82 %
transverse mass = 0.19 electron masses
dot oscillator length = 15.0 nm
in-plane oscillator quantum = 1.782 meV
trial third-neighbour hopping = 0.050 eV
refitted v, u = -0.3744, 0.5265 eV
refitted height at X = 0.1250 eV
refitted height at Gamma = 1.5824 eV
```
